# Oxygen balance between a finite metal gate and silica by bisection: a numerical check

```python
# RESULT UNDER TEST
# A gate with site classes k (N_k sites per area, site free energy e_k) shares
# oxygen with silica on silicon. With mu = 0 at silica-silicon coexistence,
#   M(mu) = sum_k N_k / (1 + exp((e_k - mu)/kT))
# is the gate content. For total oxygen N:
#   N > M(0):  silica remains, mu = 0, silica content = N - M(0)
#   N <= M(0): silica is exhausted, and M(mu) = N is solved by bisection.
# Areal contents are in 1e15 cm^-2, lengths in nm, energies in eV.
# Areal free energies are therefore in 1e15 eV cm^-2.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaln, logsumexp, xlogy

temperature = 800.0
kT = const.k * temperature / const.e
site_energy = np.array([-0.4, -0.1])
site_density = 0.5          # 1e15 cm^-2 per nm, equal to 5e20 * 10 cm^-3
silica_density = 4.4        # oxygen atoms, same unit
silicon_density = 5.0       # silicon atoms, same unit
silica_start = 0.7
filling_start = 0.1
silica_oxygen = silica_density * silica_start


def sites_of(thickness):
    return np.full(2, 0.5 * site_density * thickness)


def total_of(thickness, filling=filling_start):
    return silica_oxygen + filling * site_density * thickness


def held(mu, sites, shift=0.0):
    return sites * expit((mu - site_energy - shift) / kT)


def solve(sites, total, width=1e-10):
    """Return mu, class contents, silica content, case and bisection history."""
    saturated = held(0.0, sites)
    if total > saturated.sum():
        return 0.0, saturated, total - saturated.sum(), "residual", []
    low = site_energy.min() + kT * np.log(total / sites.sum())
    high = 0.0
    history = []
    while high - low > width:
        middle = 0.5 * (low + high)
        content = held(middle, sites).sum()
        history.append((low, high, middle, content))
        if content < total:
            low = middle
        else:
            high = middle
    mu = 0.5 * (low + high)
    return mu, held(mu, sites), 0.0, "exhausted", history


def gate_free_energy(contents, sites):
    x = np.clip(contents / sites, 0.0, 1.0)
    mixing = xlogy(x, x) + xlogy(1 - x, 1 - x)
    return float(np.sum(site_energy * contents + kT * sites * mixing))


def best_split(content, sites):
    """Lowest gate free energy at given content, by direct search."""
    low = max(0.0, content - sites[1])
    high = min(sites[0], content)
    found = minimize_scalar(
        lambda n: gate_free_energy(np.array([n, content - n]), sites),
        bounds=(low, high), method="bounded", options={"xatol": 1e-10})
    return found.fun, np.array([found.x, content - found.x])


def direct_minimum(sites, total, sigma=0.0, decay=0.3):
    """Minimise total free energy without using the isotherm or bisection."""
    def energy(content):
        thickness = (total - content) / silica_density
        return best_split(content, sites)[0] + sigma * np.exp(-thickness / decay)
    found = minimize_scalar(energy, bounds=(0.0, min(total, sites.sum())),
                            method="bounded", options={"xatol": 1e-10})
    return found.fun, best_split(found.x, sites)[1], total - found.x


# Isotherm against explicit sums over arrangements on finite site numbers.
def log_choose(a, b):
    return gammaln(a + 1) - gammaln(b + 1) - gammaln(a - b + 1)


def log_partition(atoms, count):
    first = np.arange(max(0, atoms - count), min(count, atoms) + 1)
    second = atoms - first
    weight = log_choose(count, first) + log_choose(count, second)
    return logsumexp(weight - (site_energy[0] * first
                               + site_energy[1] * second) / kT)


count = 2000
sum_error = 0.0
for atoms in (400, 1200, 1900, 2600, 3500):
    mu_sum = -kT * (log_partition(atoms + 1, count) - log_partition(atoms, count))
    filling = held(mu_sum, np.array([0.5, 0.5])).sum()
    sum_error = max(sum_error, abs(filling - (atoms + 0.5) / (2 * count)))
# Finite site numbers leave differences of order 1/count.
assert sum_error < 1e-3

# Contents and case detection against direct free-energy minimisation.
# A search for a minimum resolves its position only to about sqrt(rounding).
search_error = 0.0
cases_seen = set()
for thickness in (2.0, 4.0, 7.0, 10.0, 20.0):
    for filling in (0.0, 0.1, 1.0):
        sites = sites_of(thickness)
        total = total_of(thickness, filling)
        mu, contents, silica, case, history = solve(sites, total)
        _, contents_min, silica_min = direct_minimum(sites, total)
        error = max(np.max(np.abs(contents - contents_min)),
                    abs(silica - silica_min))
        search_error = max(search_error, error)
        assert (silica_min > 1e-4) == (case == "residual")
        cases_seen.add(case)
assert search_error < 1e-5
assert cases_seen == {"residual", "exhausted"}

# Lower bracket and content error bound, with a deliberately coarse width.
coarse = 1e-3
for thickness in (10.0, 14.0, 20.0, 40.0):
    sites = sites_of(thickness)
    total = total_of(thickness)
    mu, contents, _, case, history = solve(sites, total, coarse)
    assert case == "exhausted"
    assert held(history[0][0], sites).sum() < total
    assert abs(contents.sum() - total) <= coarse * sites.sum() / (8 * kT)


# Gate thickness at which silica is just exhausted.
def exhaustion_thickness(shift=0.0):
    saturation = held(0.0, np.array([0.5, 0.5]), shift).sum()
    return silica_oxygen / (site_density * (saturation - filling_start))


critical = exhaustion_thickness()
below = direct_minimum(sites_of(0.98 * critical), total_of(0.98 * critical))[2]
above = direct_minimum(sites_of(1.02 * critical), total_of(1.02 * critical))[2]
assert abs(below - 0.02 * silica_oxygen) < 1e-5 and above < 1e-5

print(f"Temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"Site energies {site_energy[0]:.1f}, {site_energy[1]:.1f} eV")
print(f"Gate site density {site_density * 1e22:.1e} cm^-3, two equal classes")
print(f"Silica oxygen density {silica_density * 1e22:.1e} cm^-3")
print(f"Initial silica {silica_start:.1f} nm, gate filling {filling_start:.1f}")
print(f"Initial silica oxygen {silica_oxygen:.3f} e15 cm^-2")
class_saturation = held(0.0, np.ones(2))
print(f"Class fillings at mu=0: {class_saturation[0]:.4f}, {class_saturation[1]:.4f}")
print(f"Mean saturation filling {class_saturation.mean():.4f}")
print(f"Exhaustion thickness {critical:.2f} nm")
print("Contents below in 1e15 cm^-2")
results = {}
for thickness in (4.0, 10.0, 20.0):
    sites, total = sites_of(thickness), total_of(thickness)
    mu, contents, silica, case, history = solve(sites, total)
    results[thickness] = (mu, contents, silica)
    regrown = (silica_oxygen - silica) / (2 * silicon_density)
    print(f"Gate {thickness:.0f} nm: {case}, mu {mu:.4f} eV")
    print(f"  sites {sites.sum():.3f}, total O {total:.3f}, "
          f"M(0) {held(0.0, sites).sum():.3f}")
    print(f"  classes {contents[0]:.3f}, {contents[1]:.3f}; silica O {silica:.3f}")
    print(f"  silica {silica / silica_density:.3f} nm, "
          f"silicon released {regrown:.3f} nm")

history = solve(sites_of(10.0), total_of(10.0))[4]
print(f"10 nm gate: first bracket {history[0][0]:.4f} to {history[0][1]:.4f} eV")
for number, (_, _, middle, content) in enumerate(history[:5], 1):
    print(f"  halving {number}: mu {middle:.4f} eV, M {content:.4f} e15 cm^-2")
print(f"  halvings to width 1e-10 eV: {len(history)}")

# Omitting the end test can produce a root above silica coexistence.
sites, total = sites_of(7.0), total_of(7.0)
false_mu = brentq(lambda m: held(m, sites).sum() - total, -2.0, 2.0)
false_energy = gate_free_energy(held(false_mu, sites), sites)
true_energy, _, true_silica = direct_minimum(sites, total)
assert false_mu > 0 and false_energy > true_energy + 1e-4 and true_silica > 0.01
print(f"7 nm gate: false root {false_mu:.4f} eV, "
      f"true silica {true_silica / silica_density:.3f} nm")
print(f"  false state higher by {false_energy - true_energy:.4f} e15 eV cm^-2")

rich_silica = solve(sites_of(4.0), total_of(4.0, 1.0))[2]
assert rich_silica > silica_oxygen
print(f"4 nm gate initially full: silica {rich_silica / silica_density:.3f} nm")

# Interface free energy rising as silica thins: sigma * exp(-thickness/decay).
sigma_joule, decay = 0.5, 0.3
sigma = sigma_joule / const.e * 1e-4 / 1e15
pull = sigma / (silica_density * decay)
print(f"Interface trial: {sigma_joule:.1f} J/m2, decay {decay:.1f} nm, "
      f"pull {pull:.3f} eV")
for thickness in (4.0, 10.0, 20.0):
    sites, total = sites_of(thickness), total_of(thickness)
    _, contents, silica = direct_minimum(sites, total, sigma, decay)
    remains = silica > 1e-4
    assert remains == (results[thickness][0] > -pull)
    if remains:
        mu = brentq(lambda m: held(m, sites).sum() - contents.sum(), -2.0, 2.0)
        assert abs(mu + pull * np.exp(-silica / silica_density / decay)) < 1e-4
    print(f"  gate {thickness:.0f} nm: silica {abs(silica) / silica_density:.3f} nm")

for shift in (-0.1, 0.1):
    print(f"Site energies {shift:+.1f} eV: exhaustion at "
          f"{exhaustion_thickness(shift):.2f} nm")

# Rough hafnia parameters: oxygen density, film thickness, vacancy cost at mu=0.
hafnia_density, hafnia_thickness, vacancy_cost, permittivity = 5.5, 2.0, 1.0, 20.0
print(f"Hafnia trial: {hafnia_thickness:.0f} nm, vacancy {vacancy_cost:.1f} eV, "
      f"permittivity {permittivity:.0f}")
for thickness in (4.0, 20.0):
    mu = results[thickness][0]
    vacancies = (hafnia_density * hafnia_thickness * 1e15
                 * np.exp(-(vacancy_cost + mu) / kT))
    shift_volt = (2 * const.e * vacancies * 1e4 * 0.5 * hafnia_thickness * 1e-9
                  / (permittivity * const.epsilon_0))
    print(f"  gate {thickness:.0f} nm: vacancies {vacancies:.1e} cm^-2, "
          f"shift {shift_volt * 1e3:.2f} mV")

trial_diffusivity = 1e-15
print(f"Trial gate diffusivity {trial_diffusivity:.0e} cm2/s")
for thickness in (4.0, 20.0):
    seconds = (thickness * 1e-7) ** 2 / trial_diffusivity
    print(f"  gate {thickness:.0f} nm: diffusion time {seconds:.0f} s")

# Rough formation free energies per formula unit near 800 K, in eV.
formation = {"SiO2": -8.0, "TiN": -2.4, "TiO2": -8.3, "TiO": -4.9, "Ti2O3": -13.5}
print("Rough formation energies, eV: "
      + ", ".join(f"{name} {value:.1f}" for name, value in formation.items()))
coexistence = formation["SiO2"] / 2
nitride_margin = (formation["TiO2"] - formation["TiN"]) / 2 - coexistence
sesquioxide_margin = formation["Ti2O3"] - 2 * formation["TiO"] - coexistence
assert nitride_margin > 0 and sesquioxide_margin > 0
print(f"Margin against TiN to TiO2 (N2 at 1 bar) {nitride_margin:.1f} eV per O")
print(f"Margin against TiO to Ti2O3 {sesquioxide_margin:.1f} eV per O")
print(f"Largest error: sums {sum_error:.1e} filling, "
      f"search {search_error:.1e} e15 cm^-2")
print("all good")
```

Output:

```
Temperature 800 K, kT 0.06894 eV
Site energies -0.4, -0.1 eV
Gate site density 5.0e+21 cm^-3, two equal classes
Silica oxygen density 4.4e+22 cm^-3
Initial silica 0.7 nm, gate filling 0.1
Initial silica oxygen 3.080 e15 cm^-2
Class fillings at mu=0: 0.9970, 0.8101
Mean saturation filling 0.9035
Exhaustion thickness 7.67 nm
Contents below in 1e15 cm^-2
Gate 4 nm: residual, mu 0.0000 eV
  sites 2.000, total O 3.280, M(0) 1.807
  classes 0.997, 0.810; silica O 1.473
  silica 0.335 nm, silicon released 0.161 nm
Gate 10 nm: exhausted, mu -0.1145 eV
  sites 5.000, total O 3.580, M(0) 4.518
  classes 2.461, 1.119; silica O 0.000
  silica 0.000 nm, silicon released 0.308 nm
Gate 20 nm: exhausted, mu -0.3152 eV
  sites 10.000, total O 4.080, M(0) 9.035
  classes 3.869, 0.211; silica O 0.000
  silica 0.000 nm, silicon released 0.308 nm
10 nm gate: first bracket -0.4230 to 0.0000 eV
  halving 1: mu -0.2115 eV, M 2.7614 e15 cm^-2
  halving 2: mu -0.1058 eV, M 3.6633 e15 cm^-2
  halving 3: mu -0.1586 eV, M 3.1751 e15 cm^-2
  halving 4: mu -0.1322 eV, M 3.4129 e15 cm^-2
  halving 5: mu -0.1190 eV, M 3.5373 e15 cm^-2
  halvings to width 1e-10 eV: 32
7 nm gate: false root 0.1200 eV, true silica 0.061 nm
  false state higher by 0.0124 e15 eV cm^-2
4 nm gate initially full: silica 0.744 nm
Interface trial: 0.5 J/m2, decay 0.3 nm, pull 0.236 eV
  gate 4 nm: silica 0.379 nm
  gate 10 nm: silica 0.106 nm
  gate 20 nm: silica 0.000 nm
Site energies -0.1 eV: exhaustion at 7.05 nm
Site energies +0.1 eV: exhaustion at 9.57 nm
Hafnia trial: 2 nm, vacancy 1.0 eV, permittivity 20
  gate 4 nm: vacancies 5.5e+09 cm^-2, shift 0.10 mV
  gate 20 nm: vacancies 5.3e+11 cm^-2, shift 9.66 mV
Trial gate diffusivity 1e-15 cm2/s
  gate 4 nm: diffusion time 160 s
  gate 20 nm: diffusion time 4000 s
Rough formation energies, eV: SiO2 -8.0, TiN -2.4, TiO2 -8.3, TiO -4.9, Ti2O3 -13.5
Margin against TiN to TiO2 (N2 at 1 bar) 1.0 eV per O
Margin against TiO to Ti2O3 0.3 eV per O
Largest error: sums 7.7e-05 filling, search 6.7e-08 e15 cm^-2
all good
```
